# Why electron-electron collisions need not give a T-squared resistivity: a program that tests the result

```python
"""Does electron-electron (e-e) scattering always give a T^2 resistivity?
Result under test: in one parabolic band e-e collisions conserve the current,
so they add no resistivity at constant impurity rate. Umklapp relaxes current.
Two drifting bands have
 rho = [a1 a2 + eta(a1+a2)] / [Q1^2 a2 + Q2^2 a1 + eta(Q1+Q2)^2],
 a_i = n_i m_i gamma_i (impurity friction), Q_i = n_i q_i (charge density),
 eta = interband drag, proportional to T^2 at low temperature T.
Hartree atomic units; the small momentum grids use dimensionless model units.
"""
import numpy as np
from scipy import constants as const
from scipy.fft import fft2, ifft2
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

# ---------- two-particle collisions in real space ----------
def collide(mass1, mass2):
    """Return (total momentum, v1+v2, p1) before and after a collision."""
    points, box, dt, steps = 160, 80.0, 0.04, 750
    x = (np.arange(points) - points // 2) * box / points
    k = 2 * np.pi * np.fft.fftfreq(points, box / points)
    x1, x2 = np.meshgrid(x, x, indexing="ij")
    k1, k2 = np.meshgrid(k, k, indexing="ij")
    separation = (x1 - x2 + box / 2) % box - box / 2
    potential = 6.0 * np.exp(-separation**2 / 2)
    psi = np.exp(-(x1 + 8)**2 / 16 - (x2 - 8)**2 / 16 + 1.5j * x1)
    half_kick = np.exp(-0.5j * dt * potential)
    drift = np.exp(-1j * dt * (k1**2 / (2 * mass1) + k2**2 / (2 * mass2)))

    def averages(state):
        prob = np.abs(fft2(state))**2
        prob /= prob.sum()
        p1, p2 = np.sum(prob * k1), np.sum(prob * k2)
        return np.array([p1 + p2, p1 / mass1 + p2 / mass2, p1])

    before = averages(psi)
    for _ in range(steps):
        psi = half_kick * ifft2(drift * fft2(half_kick * psi))
    return before, averages(psi)

equal_before, equal_after = collide(1.0, 1.0)
mixed_before, mixed_after = collide(1.0, 3.0)
assert abs(equal_after[1] - equal_before[1]) < 1e-7
assert abs(equal_after[2] - equal_before[2]) > 1.0
assert abs(mixed_after[0] - mixed_before[0]) < 1e-7
# a classical elastic rebound off mass 3 gives velocities -0.75 and +0.75
assert abs(mixed_after[1]) < 0.03
print("TWO-PARTICLE COLLISION (atomic units)")
for name, before, after in (("masses 1,1", equal_before, equal_after),
                            ("masses 1,3", mixed_before, mixed_after)):
    print(f"{name}: total momentum {before[0]:.4f} -> {after[0]:.4f}, "
          f"v1+v2 {before[1]:.4f} -> {after[1]:.4f}, "
          f"p1 {before[2]:.4f} -> {after[2]:.4f}")

# ---------- linearized Boltzmann equation on a small momentum grid ----------
side, half = 9, 4
jx, jy = [g.ravel() for g in np.meshgrid(np.arange(side) - half,
                                        np.arange(side) - half, indexing="ij")]
count = side**2
kx, ky = 2 * np.pi * jx / side, 2 * np.pi * jy / side
s1, s2, s3 = np.indices((count, count, count)).reshape(3, -1)
sum_x, sum_y = jx[s1] + jx[s2] - jx[s3], jy[s1] + jy[s2] - jy[s3]
fold_x = (sum_x + half) % side - half
fold_y = (sum_y + half) % side - half
s4 = (fold_x + half) * side + fold_y + half
normal = (fold_x == sum_x) & (fold_y == sum_y)
every = np.ones_like(normal)
grid_T, broadening = 0.25, 0.2

def thermal_weight(xi):
    return expit(xi / grid_T) * expit(-xi / grid_T) / grid_T

def collision_matrix(bands, a, b, allowed):
    """Sum over collisions 1->3 in band a, 2->4 in band b."""
    i1, i2, i3, i4 = s1[allowed], s2[allowed], s3[allowed], s4[allowed]
    ea, eb = bands[a], bands[b]
    ra, rb = np.sqrt(thermal_weight(ea)), np.sqrt(thermal_weight(eb))
    mismatch = ea[i1] + eb[i2] - ea[i3] - eb[i4]
    strength = (ra[i1] * rb[i2] * ra[i3] * rb[i4]
                * np.exp(-mismatch**2 / (2 * broadening**2)))
    size = count * len(bands)
    places = (i1 + a * count, i2 + b * count, i3 + a * count, i4 + b * count)
    signs = (1, 1, -1, -1)
    total = np.zeros(size**2)
    for p, sp in zip(places, signs):
        for r, sr in zip(places, signs):
            total += sp * sr * np.bincount(p * size + r, strength, size**2)
    return total.reshape(size, size)

def conductivity(collisions, w, gamma, current):
    root = np.sqrt(w)
    matrix = collisions / np.outer(root, root)
    matrix = matrix + np.diag(gamma * np.ones(len(w)))
    return (root * current) @ np.linalg.solve(matrix, root * current)

def current_rate(collisions, w, gamma, current):
    return np.sum(w * current**2) / conductivity(collisions, w, gamma, current)

parabola = (kx**2 + ky**2) / 2 - 1.0
w_par = thermal_weight(parabola)
c_par = collision_matrix([parabola], 0, 0, normal)
c_par /= np.trace(c_par) / w_par.sum()   # mean e-e decay rate becomes 1
print("ONE PARABOLIC BAND, impurity rate 1 (model units)")
for strength in (0.0, 1.0, 100.0):
    rate = current_rate(strength * c_par, w_par, 1.0, kx)
    assert abs(rate - 1) < 1e-8
    print(f"mean e-e rate {strength:.0f}: current relaxation rate {rate:.8f}")

gamma_k = 1 + 0.5 * (parabola + 1.0)
rho_weak = 1 / conductivity(0 * c_par, w_par, gamma_k, kx)
rho_strong = 1 / conductivity(1e6 * c_par, w_par, gamma_k, kx)
norm = np.sum(w_par * kx**2)
mean_tau = np.sum(w_par * kx**2 / gamma_k) / norm
mean_gamma = np.sum(w_par * kx**2 * gamma_k) / norm
assert np.isclose(rho_weak * norm, 1 / mean_tau, rtol=1e-8)
assert np.isclose(rho_strong * norm, mean_gamma, rtol=1e-3)
assert rho_strong > rho_weak
print(f"energy-dependent impurity rate: strong/weak e-e resistivity ratio "
      f"{rho_strong / rho_weak:.4f}")
xs = np.linspace(-40, 40, 8001)
t_ratio = 0.01
es = 1 + t_ratio * xs
ws = es**1.5 * expit(xs) * expit(-xs)
ws /= ws.sum()
spread = np.sum(ws * es**-0.5) * np.sum(ws * es**0.5) - 1
spread_formula = np.pi**2 / 3 * (0.5 * t_ratio)**2
assert np.isclose(spread, spread_formula, rtol=0.01)
print(f"3D, tau ~ energy^(-1/2), T/E_F = {t_ratio}: ratio minus 1 = "
      f"{spread:.3e}, low-T formula {spread_formula:.3e}")

lattice = 2 - np.cos(kx) - np.cos(ky) - 1.5
w_lat, v_lat = thermal_weight(lattice), np.sin(kx)
c_all = collision_matrix([lattice], 0, 0, every)
c_norm = collision_matrix([lattice], 0, 0, normal)
scale = np.trace(c_all) / w_lat.sum()
c_all, c_norm = c_all / scale, c_norm / scale
print("LATTICE BAND: current relaxation rate / mean e-e rate")
lattice_rates = {}
for gamma in (1e-2, 1e-4, 1e-6):
    pair = [current_rate(c, w_lat, gamma, v_lat) for c in (c_norm, c_all)]
    lattice_rates[gamma] = pair
    print(f"impurity rate {gamma:.0e}: normal only {pair[0]:.4e}, "
          f"with umklapp {pair[1]:.4e}")
locked = (np.sum(w_lat * v_lat**2) * np.sum(w_lat * kx**2)
          / np.sum(w_lat * kx * v_lat)**2)
assert np.isclose(lattice_rates[1e-6][0], 1e-6 * locked, rtol=0.01)
assert locked > 1.001
assert lattice_rates[1e-6][1] > 0.01
assert np.isclose(lattice_rates[1e-4][1], lattice_rates[1e-6][1], rtol=0.02)
print(f"normal-only limit, current rate / impurity rate: {locked:.4f}")

# ---------- energy phase space of a collision on the Fermi surface ----------
step = 0.5
e = np.arange(-30, 30 + step / 2, step)
e1, e2, e3 = e[:, None, None], e[None, :, None], e[None, None, :]
phase = np.sum(expit(-e1) * expit(-e2) * expit(e3)
               * expit(e1 + e2 - e3)) * step**3
assert np.isclose(phase, 2 * np.pi**2 / 3, rtol=1e-6)
print(f"energy phase space / T^3: {phase:.6f}, "
      f"2 pi^2/3 = {2 * np.pi**2 / 3:.6f}")

# ---------- two-band formula against the full Boltzmann solution ----------
def fluid_resistivity(Q1, Q2, a1, a2, eta):
    return ((a1 * a2 + eta * (a1 + a2))
            / (Q1**2 * a2 + Q2**2 * a1 + eta * (Q1 + Q2)**2))

def initial_slope(Q1, Q2, a1, a2):
    return (Q1 * a2 - Q2 * a1)**2 / (Q1**2 * a2 + Q2**2 * a1)**2

heavy = 2.0
grid_n = np.sum(w_par * kx**2)

def density_gap(mu):
    w = thermal_weight((kx**2 + ky**2) / (2 * heavy) - mu)
    return np.sum(w * kx**2) / heavy - grid_n

mu_heavy = brentq(density_gap, 0.05, 1.0, xtol=1e-14)
pair_bands = [parabola, (kx**2 + ky**2) / (2 * heavy) - mu_heavy]
w_two = np.concatenate([thermal_weight(b) for b in pair_bands])
c_two = sum(collision_matrix(pair_bands, a, b, normal)
            for a, b in ((0, 0), (1, 1), (0, 1)))
c_two /= np.trace(c_two) / w_two.sum()
drift_one = np.concatenate([kx, 0 * kx])
grid_eta = drift_one @ c_two @ drift_one
like = np.concatenate([kx, kx / heavy])
opposite = np.concatenate([kx, -kx / heavy])
a_light, a_heavy = grid_n, heavy * grid_n     # impurity rate 1 in both bands
print("TWO-BAND GRID: full Boltzmann / drift formula, impurity rate 1")
for label, current, sign in (("like charges", like, 1),
                             ("compensated", opposite, -1)):
    args = (grid_n, sign * grid_n, a_light, a_heavy)
    rho_zero = 1 / conductivity(0 * c_two, w_two, 1.0, current)
    small = 1e-4
    rho_small = 1 / conductivity(small * c_two, w_two, 1.0, current)
    slope = (rho_small - rho_zero) / (small * grid_eta)
    assert np.isclose(rho_zero, fluid_resistivity(*args, 0), rtol=1e-8)
    assert np.isclose(slope, initial_slope(*args), rtol=0.005)
    ratios = []
    for strength in (0.1, 1.0, 10.0):
        full = 1 / conductivity(strength * c_two, w_two, 1.0, current)
        ratios.append(full / fluid_resistivity(*args, strength * grid_eta))
    assert max(ratios) <= 1 + 1e-8
    print(f"{label}: " + ", ".join(f"{r:.4f}" for r in ratios)
          + " at mean e-e rate 0.1, 1, 10")
rho_locked = 1 / conductivity(1e6 * c_two, w_two, 1.0, like)
assert np.isclose(rho_locked, (a_light + a_heavy) / (2 * grid_n)**2, rtol=0.01)
matched_gamma = np.concatenate([np.ones(count), np.ones(count) / heavy])
matched = [1 / conductivity(s * c_two, w_two, matched_gamma, like)
           for s in (0.0, 10.0)]
assert np.isclose(matched[0], matched[1], rtol=1e-8)
clean_like = 1 / conductivity(c_two, w_two, 1e-6, like)
clean_comp = 1 / conductivity(c_two, w_two, 1e-6, opposite)
drift_comp = grid_eta / grid_n**2
assert clean_like < 1e-4 * clean_comp
assert 0 < clean_comp <= drift_comp * (1 + 1e-4)
print(f"equal mobilities: resistivity ratio, e-e rate 10 to 0: "
      f"{matched[1] / matched[0]:.8f}")
print(f"impurity rate 1e-6: like/compensated resistivity "
      f"{clean_like / clean_comp:.3e}")
print(f"impurity rate 1e-6: compensated full/drift formula "
      f"{clean_comp / drift_comp:.4f}")

# ---------- microscopic interband drag in three dimensions ----------
k_fermi, masses = 0.5, (1.0, 3.0)
density = k_fermi**3 / (3 * np.pi**2)
kappa2 = 4 / np.pi * k_fermi * sum(masses)

def interaction(q):
    return 4 * np.pi / (q**2 + kappa2)

def absorption(q, omega, mass, T):
    """Minus the imaginary part of the density response, two spins."""
    mu = k_fermi**2 / (2 * mass)
    low = mass * (omega - q**2 / (2 * mass))**2 / (2 * q**2)
    high = mass * (omega + q**2 / (2 * mass))**2 / (2 * q**2)
    return mass**2 * T / (2 * np.pi * q) * (
        np.logaddexp(0, (mu - low) / T) - np.logaddexp(0, (mu - high) / T))

def structure(q, omega, mass, T):
    return absorption(q, omega, mass, T) / (-np.pi * np.expm1(-omega / T))

def drag_quadrature(T, nq, nx, q_max):
    q = ((np.arange(nq) + 0.5) * q_max / nq)[:, None]
    x = ((np.arange(nx) + 0.5) * 40 / nx)[None, :]
    response = (absorption(q, x * T, masses[0], T)
                * absorption(q, x * T, masses[1], T))
    omega_part = 2 * np.sum(response / np.sinh(x / 2)**2, axis=1) * T * 40 / nx
    q = q[:, 0]
    return (np.sum(q**4 * interaction(q)**2 * omega_part) * q_max / nq
            / (6 * T * 2 * np.pi**2 * 2 * np.pi))

top = 2 * k_fermi
kappa = np.sqrt(kappa2)
screen_integral = 16 * np.pi**2 * (np.arctan(top / kappa) / (2 * kappa)
                                   - top / (2 * (top**2 + kappa2)))
numeric_integral = quad(lambda q: q**2 * interaction(q)**2, 0, top)[0]
assert np.isclose(screen_integral, numeric_integral, rtol=1e-9)
drag_coefficient = (masses[0] * masses[1])**2 * screen_integral / (36 * np.pi**3)

# structure factor from its defining momentum integral
tq, tw, tm, tT = 0.6, 0.02, 3.0, 0.01
kz = tm * tw / tq - tq / 2
mu_t = k_fermi**2 / (2 * tm)

def occupied_to_empty(kp):
    start = (kp**2 + kz**2) / (2 * tm)
    return kp * expit((mu_t - start) / tT) * expit((start + tw - mu_t) / tT)

direct = 2 * tm / tq / (2 * np.pi)**2 * quad(occupied_to_empty, 0, 3,
                                          points=[0.5], limit=200)[0]
assert np.isclose(direct, structure(tq, tw, tm, tT), rtol=1e-6)

def drag_force(u, T):
    """Golden-rule force density on band 1 drifting at u past band 2."""
    nq, nw, q_max = 200, 800, 2.0
    q = ((np.arange(nq) + 0.5) * q_max / nq)[:, None]
    omega = ((np.arange(nw) + 0.5) * 80 / nw - 40)[None, :] * T
    nodes, weights = np.polynomial.legendre.leggauss(8)
    force = 0.0
    first = structure(q, omega, masses[0], T)
    for c, weight in zip(nodes, weights):
        second = structure(q, -omega - q * c * u, masses[1], T)
        force += weight * np.sum(q**3 * c * interaction(q)**2 * first * second)
    return force * 2 * np.pi * 2 * np.pi / (2 * np.pi)**3 * q_max / nq * 80 * T / nw

u_test, T_test = 2e-4, 0.01
eta_force = -(drag_force(u_test, T_test) - drag_force(-u_test, T_test)) / (2 * u_test)
eta_linear = drag_quadrature(T_test, 200, 400, 2.0)
assert np.isclose(eta_force, eta_linear, rtol=2e-3)

hartree = const.physical_constants["Hartree energy"][0]
bohr = const.physical_constants["Bohr radius"][0]
kelvin = const.k / hartree
print("INTERBAND DRAG (atomic units)")
print(f"k_F {k_fermi}, masses {masses[0]:.0f} and {masses[1]:.0f}, "
      f"density per band {density:.6f}")
print(f"Fermi energies {k_fermi**2 / 2 / masses[0]:.5f}, "
      f"{k_fermi**2 / 2 / masses[1]:.5f}; screening wavenumber {kappa:.5f}")
print(f"screening integral {screen_integral:.5f}, eta/T^2 {drag_coefficient:.6f}")
print(f"T = {T_test}: eta from force {eta_force:.5e}, "
      f"from response {eta_linear:.5e}")
deviation = {}
for T_kelvin in (30, 100, 300):
    T = T_kelvin * kelvin
    deviation[T_kelvin] = drag_quadrature(T, 6000, 300, 1.2) / (
        drag_coefficient * T**2) - 1
    print(f"{T_kelvin} K: quadrature / low-T formula "
          f"{1 + deviation[T_kelvin]:.5f}")
assert abs(deviation[30]) < 0.01 and abs(deviation[300]) < 0.1
assert abs(deviation[30]) < abs(deviation[300])

# ---------- worked resistivities ----------
lifetime = 5e5
friction = [density * m / lifetime for m in masses]
to_nano = const.hbar * bohr / const.e**2 * 1e11
print("WORKED EXAMPLE, resistivity in nano-ohm cm")
print(f"impurity lifetime {lifetime:.0f} a.u. = "
      f"{lifetime * const.hbar / hartree * 1e12:.3f} ps; "
      f"1 a.u. of resistivity = {to_nano:.2f} nano-ohm cm")
print(f"impurity friction a1 {friction[0]:.4e}, a2 {friction[1]:.4e} a.u.")
rho_single = masses[0] / (density * lifetime)
rho_res = fluid_resistivity(-density, -density, *friction, 0)
rho_sat = sum(friction) / (2 * density)**2
print(f"single band of mass 1, every T: {rho_single * to_nano:.4f}")
print(f"two bands: residual {rho_res * to_nano:.4f}, like-charge saturation "
      f"{rho_sat * to_nano:.4f}, ratio {rho_sat / rho_res:.4f}")
eta_cross = sum(friction) / 4
print(f"half of the like-charge rise is reached at "
      f"{np.sqrt(eta_cross / drag_coefficient) / kelvin:.2f} K")

def like_rise(T):
    return fluid_resistivity(-density, -density, *friction,
                             drag_coefficient * T**2) - rho_res

assert np.isclose(like_rise(np.sqrt(eta_cross / drag_coefficient)),
                  (rho_sat - rho_res) / 2, rtol=1e-8)
for T_kelvin in (10, 30, 100, 300):
    T = T_kelvin * kelvin
    eta = drag_coefficient * T**2
    rho_like = fluid_resistivity(-density, -density, *friction, eta)
    rho_comp = fluid_resistivity(-density, density, *friction, eta)
    power = np.log(like_rise(1.01 * T) / like_rise(T / 1.01)) / (2 * np.log(1.01))
    print(f"{T_kelvin} K: eta {eta:.4e} a.u., like {rho_like * to_nano:.4f} "
          f"(local power of rise {power:.3f}), "
          f"compensated {rho_comp * to_nano:.4f}")

print("no test failed")
```

Output:

```
TWO-PARTICLE COLLISION (atomic units)
masses 1,1: total momentum 1.5000 -> 1.5000, v1+v2 1.5000 -> 1.5000, p1 1.5000 -> 0.0015
masses 1,3: total momentum 1.5000 -> 1.5000, v1+v2 1.5000 -> 0.0001, p1 1.5000 -> -0.7499
ONE PARABOLIC BAND, impurity rate 1 (model units)
mean e-e rate 0: current relaxation rate 1.00000000
mean e-e rate 1: current relaxation rate 1.00000000
mean e-e rate 100: current relaxation rate 1.00000000
energy-dependent impurity rate: strong/weak e-e resistivity ratio 1.0122
3D, tau ~ energy^(-1/2), T/E_F = 0.01: ratio minus 1 = 8.219e-05, low-T formula 8.225e-05
LATTICE BAND: current relaxation rate / mean e-e rate
impurity rate 1e-02: normal only 1.3036e-02, with umklapp 6.8698e-01
impurity rate 1e-04: normal only 1.3108e-04, with umklapp 6.7661e-01
impurity rate 1e-06: normal only 1.3108e-06, with umklapp 6.7651e-01
normal-only limit, current rate / impurity rate: 1.3108
energy phase space / T^3: 6.579736, 2 pi^2/3 = 6.579736
TWO-BAND GRID: full Boltzmann / drift formula, impurity rate 1
like charges: 1.0000, 0.9999, 0.9998 at mean e-e rate 0.1, 1, 10
compensated: 1.0000, 0.9983, 0.9912 at mean e-e rate 0.1, 1, 10
equal mobilities: resistivity ratio, e-e rate 10 to 0: 1.00000000
impurity rate 1e-6: like/compensated resistivity 2.753e-06
impurity rate 1e-6: compensated full/drift formula 0.9879
INTERBAND DRAG (atomic units)
k_F 0.5, masses 1 and 3, density per band 0.004222
Fermi energies 0.12500, 0.04167; screening wavenumber 1.59577
screening integral 5.43433, eta/T^2 0.043816
T = 0.01: eta from force 3.27087e-06, from response 3.27086e-06
30 K: quadrature / low-T formula 0.99786
100 K: quadrature / low-T formula 0.99286
300 K: quadrature / low-T formula 0.97842
WORKED EXAMPLE, resistivity in nano-ohm cm
impurity lifetime 500000 a.u. = 12.094 ps; 1 a.u. of resistivity = 21739.85 nano-ohm cm
impurity friction a1 8.4434e-09, a2 2.5330e-08 a.u.
single band of mass 1, every T: 10.2991
two bands: residual 7.7243, like-charge saturation 10.2991, ratio 1.3333
half of the like-charge rise is reached at 138.62 K
10 K: eta 4.3942e-11 a.u., like 7.7376 (local power of rise 1.990), compensated 7.7779
30 K: eta 3.9548e-10 a.u., like 7.8395 (local power of rise 1.911), compensated 8.2067
100 K: eta 4.3942e-09 a.u., like 8.6056 (local power of rise 1.315), compensated 13.0842
300 K: eta 3.9548e-08 a.u., like 9.8461 (local power of rise 0.352), compensated 55.9637
no test failed
```
